Second-neighbour hopping and the positivity of Hirsch weights

Hirsch's transformation gives non-negative weights for the half-filled repulsive Hubbard model when all hopping joins opposite sublattices. I drop that premise by adding a second-neighbour hopping t′, and follow t′ into the determinants and into the mean sign of the weights.

Model

My hydrogen chain is a ring of N hydrogen-like donors in a model semiconductor, with N even and N ≥ 4. With one orthonormal orbital per site I map it on

H = Σ_σ Σ_ij K_ij c†_iσ c_jσ + U Σ_i (n_i↑ − 1/2)(n_i↓ − 1/2),

K(t′) = −t(R + R⁻¹) − t′Q,  Q = R² + R⁻².

Here R is the N×N matrix that shifts by one site, U > 0, and t and t′ are real. K is therefore real, symmetric and traceless.

Traces run over all particle numbers at zero chemical potential. At t′ = 0 the replacement c_iσ → (−1)^i c†_iσ leaves H unchanged and turns n_iσ into 1 − n_iσ, so the ring is half filled on average. I keep the chemical potential at zero when t′ is switched on.

I divide β = 1/(k_B T) into L slices Δτ = β/L and replace each slice by a hopping exponential times an interaction exponential. The resulting partition function Z is positive, being the trace of a power of a product of two positive definite operators. By Trotter's formula it tends to Tr exp(−βH) as L → ∞.

The transformation

On one site,

exp[−ΔτU(n↑ − 1/2)(n↓ − 1/2)] = (1/2) exp(−ΔτU/4) Σ_(s=±1) exp[λs(n↑ − n↓)],

cosh λ = exp(ΔτU/2).  (1)

For an empty or doubly occupied site both sides equal exp(−ΔτU/4). For a singly occupied site they are exp(ΔτU/4) and exp(−ΔτU/4) cosh λ, which fixes λ. Since U > 0, λ is real, and I take it positive.

With one field s_il for each site i and slice l, the two spins decouple. The free-fermion trace formula, Tr Π_l exp(c†X_l c) = det(1 + Π_l exp X_l), then gives

Z = C Σ_s W(s),  W = det M↑ det M↓,  C = [exp(−ΔτU/4)/2]^(NL),

M_σ = 1 + A_σ,  A_σ = B_Lσ ⋯ B_1σ,  B_lσ = exp(−ΔτK) exp(σλS_l).  (2)

S_l is the diagonal matrix of the fields in slice l, and σ = +1 for ↑ and −1 for ↓. I write m = Σ_il s_il and D(s,t′) = det M↑, a real number. Nothing so far has used the sublattices.

Where the premise enters

Let P be the diagonal matrix with entries (−1)^i. Because PRP = −R, conjugation by P reverses the nearest-neighbour hopping and leaves Q alone:

P K(t′) P = −K(−t′).

Since K is symmetric, it follows that

P B_l↓(t′) P = exp[ΔτK(−t′)] exp(−λS_l) = [B_l↑(−t′)ᵀ]⁻¹.

Taking the inverse transpose preserves the order of a product, so the same relation holds between A↓(t′) and A↑(−t′). Now det(1 + A⁻¹) = det(1 + A)/det A, and det A↑ = exp(λm) because K is traceless. Hence

det M↓(t′) = exp(−λm) D(s,−t′),

W = exp(−λm) D(s,t′) D(s,−t′).  (3)

At t′ = 0 this reads det M↓ = exp(−λm) det M↑, and every weight is a positive factor times a square. The premise enters at this one place: it makes the two arguments of D coincide.

The first correction

Q commutes with K, so ∂B_l↑/∂t′ = Δτ Q B_l↑. For a configuration with D(s,0) ≠ 0, Jacobi's formula for the derivative of a determinant gives D(s,t′) = D(s,0)[1 + t′a(s) + O(t′²)], with

a(s) = Δτ Σ_l tr[(1 + A)⁻¹ B_L ⋯ B_(l+1) Q B_l ⋯ B_1].  (4)

All matrices in (4) are those of spin ↑ at t′ = 0. The even orders cancel in the logarithm of D(s,−t′)/D(s,t′), which leaves

ln[exp(λm) det M↓/det M↑] = −2t′a(s) + O(t′³).  (5)

This is the first correction to the determinant relation. The series converges for |t′| below the modulus of the nearest complex zero of D as a function of t′.

To see when a weight turns negative, I split D into parts D_e and D_o that are even and odd in t′. Then (3) becomes W = exp(−λm)(D_e² − D_o²), which is negative when |D_o| > |D_e|. With the leading term of each part, the condition is |t′a| > 1.

The correction averaged over fields

I now give spin ↑ a second-neighbour hopping p and spin ↓ a second-neighbour hopping q. By (3),

Z(p,q) = C Σ_s exp(−λm) D(s,p) D(s,−q).  (6)

The physical ring has Z(t′,t′). The ring with opposite hoppings has Z(t′,−t′), a sum of non-negative terms, and exchanging the spins shows that this equals Z(−t′,t′). Applying |xy| ≤ (x² + y²)/2 to each weight in (3) gives C Σ_s |W| ≤ Z(t′,−t′). The mean sign therefore obeys

⟨sign⟩ = Σ_s W / Σ_s |W| ≥ r,  r = Z(t′,t′)/Z(t′,−t′),  (7)

for every t′ and L. Negative weights carry a share (1 − ⟨sign⟩)/2 of Σ_s |W|, which is at most (1 − r)/2.

Spin exchange gives Z(p,q) = Z(q,p), and (6) gives Z(p,q) = Z(−q,−p). Together they exclude terms of odd total order, so with some coefficient χ,

ln Z(p,q) = ln Z(0,0) + χ(p² + q²)/2 − vpq + terms of fourth order.

Differentiating (6) once in p and once in q at p = q = 0 identifies

v = Σ_s exp(−λm)(∂D/∂t′)² / Σ_s exp(−λm) D²,  at t′ = 0.  (8)

If no D(s,0) vanishes, v is the mean of a² taken with the weights of the bipartite ring. The first-order term in (5) then has the root-mean-square size

η = 2|t′|√v.

In the ratio r the coefficient χ cancels:

ln r = −2vt′² + O(t′⁴) = −η²/2 + O(t′⁴).  (9)

The determinant relation thus changes at first order in t′, while the loss of mean sign is at most of second order. At fixed L there are finitely many configurations, so if no D(s,0) vanishes, all weights stay positive for small enough t′. The mean sign is then 1 even though r < 1 for v > 0, so r is a bound and not an estimate.

Size on a four-site ring

I take N = 4 with the assumed parameters t = 5 meV, U = 20 meV and t′ = −0.5 meV, so the results are those of this model. For N = 4 both second-neighbour steps reach the same site, and Q = 2R². The dimensionless results are fixed by U/t, t′/t and k_B T/t, and apply equally to a Hubbard ring of hydrogen atoms with the same ratios.

First I take a single configuration, at T = 30 K with L = 12, where (1) gives λ = 0.847. I hold each of the patterns (+,+,−,−), (+,−,+,−) and (−,+,+,−) for four successive slices, in that order, so that m = 0. Equation (4) gives a = −6.55 meV⁻¹, and |t′a| = 3.28 exceeds 1.

In units of D(s,0), the linear approximations to det M↑ and det M↓ are 1 + t′a = 4.28 and 1 − t′a = −2.28. Direct evaluation of (2) gives 4.32 and −2.29. The weight is −9.88 times its positive value at t′ = 0, so positivity does fail in this model.

For the average over fields I take L → ∞ and diagonalise the Hamiltonian with hoppings p and q on all 4⁴ Fock states. This gives r from (7). I obtain v from ln Z(δ,−δ) − ln Z(δ,δ) = 2vδ² + O(δ⁴), with a step δ = 0.005 meV.

T (K) | v (meV⁻²) | η | exp(−η²/2) | r
30 | 0.0833 | 0.289 | 0.959 | 0.960
15 | 0.415 | 0.644 | 0.813 | 0.810
5 | 0.786 | 0.886 | 0.675 | 0.529

The fourth column is the leading term (9), and the last is the bound itself. A second-neighbour hopping of 10 percent of t gives a first-order correction to the logarithm in (5) of root-mean-square size 0.289 at 30 K and 0.886 at 5 K. In the limit L → ∞, negative weights carry at most 2.0 percent of the total absolute weight at the first temperature, and at most 24 percent at the second.